# Arrival energy of boron when BF2+ breaks up before post-acceleration

## Problem

An ion implanter extracts BF$_2^+$ from its source through a voltage drop $V_1=20\,000$ V. An analysing magnet selects this ion, which then crosses a drift space free of fields. A second gap with a drop $V_2=30\,000$ V accelerates it towards the target.

Some molecules break up in the drift space, after the magnet and before the second gap. In some of these the positive charge stays on the boron atom.

1. With what energy does the boron of an intact BF$_2^+$ ion reach the target?
2. With what energy does a B$^+$ fragment reach it?
3. Where does the difference come from, and how does it depend on the place of the break-up?

The isotopes are $^{11}$B and $^{19}$F. The ions start from rest, the fields are static, and every ion carries one positive elementary charge. At first the break-up is taken to be gentle: it neither slows the molecule nor drives its parts asunder. Both effects are put back later.

The algebra uses atomic units, in which the elementary charge is 1. The energy gained by a singly charged ion is then equal to the voltage drop. The energy relations keep their form when energies are given in eV and drops in volts, so the numbers can be inserted directly.

## First estimate by scaling

Two scaling rules are enough.

- Parts that move at a common speed have kinetic energies proportional to their masses.
- The energy gained in a voltage drop is proportional to the charge and does not depend on the mass.

In whole mass numbers, boron has 11 units of the 49 in BF$_2$. An intact ion gains 50 000 eV, of which boron holds

$$
\frac{11}{49}\times 50\,000\ \text{eV}\approx 11\,224\ \text{eV}.
$$

In a molecule that breaks up in the drift, boron keeps its mass share of the first gain. As a charged fragment, it then receives the whole of the second:

$$
\frac{11}{49}\times 20\,000\ \text{eV}+30\,000\ \text{eV}\approx 34\,490\ \text{eV}.
$$

The second number is dominated by a term that contains no mass at all. Even a poor value of the mass ratio would leave the fragment above 30 000 eV.

## Exact solution of the model

**Extraction.** Let $M$ be the mass of BF$_2^+$, $v$ its speed and $\phi(x)$ the electric potential. For charge 1, Newton's equation along the beam is

$$
M\frac{dv}{dt}=-\frac{d\phi}{dx}.
$$

Multiply both sides by $v=dx/dt$. The left side becomes the rate of change of kinetic energy, and the right side becomes the rate at which the potential falls along the path:

$$
\frac{d}{dt}\left(\frac{Mv^2}{2}\right)=-\frac{d\phi}{dx}\frac{dx}{dt}=-\frac{d\phi}{dt}.
$$

Integration from rest through the drop $V_1$ gives

$$
\frac{Mv_1^2}{2}=V_1 .
$$

The shape of the field has dropped out. With $M=49.0056$ u the speed is 281 km/s, about a thousandth of the speed of light, so Newtonian mechanics is adequate.

**Break-up in the drift.** Before a gentle break-up all three atoms travel at $v_1$, apart from their small internal motion, which is neglected. Afterwards they still do. In a real molecule, zero-point vibration alone spreads the boron energy by roughly 20 eV (root mean square, averaged over the orientations of the molecule), so the single electronvolts shown below belong to the model. Let $m$ be the mass of B$^+$ and $f=m/M$. The fragment's energy is

$$
\frac{mv_1^2}{2}=\frac{m}{M}\,\frac{Mv_1^2}{2}=fV_1 .
$$

With $m=11.0088$ u, $f=0.22464$ and $fV_1=4493$ eV. The fluorine atoms carry away the rest of the 20 000 eV.

**Second gap.** The energy argument used for extraction applies to the fragment with $M$ replaced by $m$. The gain is again the voltage drop, now $V_2$, so

$$
E_{\text{frag}}=fV_1+V_2 .
$$

The numbers give

$$
E_{\text{frag}}=4493+30\,000=34\,493\ \text{eV}=34.5\ \text{keV}.
$$

**The intact ion.** The whole molecule gains $V_1+V_2$. Its atoms share one speed until they strike the target, where the molecule comes apart. The binding energy, roughly some eV per bond, is neglected beside 50 000 eV. Boron therefore brings its mass share:

$$
E_{\text{int}}=f(V_1+V_2)=0.22464\times 50\,000\ \text{eV}=11\,232\ \text{eV}=11.2\ \text{keV}.
$$

**The difference.** Subtraction gives

$$
E_{\text{frag}}-E_{\text{int}}=fV_1+V_2-fV_1-fV_2=(1-f)V_2=23\,261\ \text{eV}.
$$

The extraction voltage cancels, because boron has the share $fV_1$ of the first gain in both cases. The excess is the part of the second gain that an intact molecule would have given to its fluorine. The fragment has 3.07 times the intended energy.

Two limits confirm this reading. For $V_2\to0$ the two energies coincide, and break-up in the drift no longer changes the boron energy. For $V_2\gg V_1$ their ratio tends to $1/f$, since nearly all the energy is then gained after the break-up.

If the second gap decelerates the beam, $V_2=-D$ with $D>0$, and the fragment would arrive with $fV_1-D$. It can cross the gap only if $D<fV_1=4493$ eV. At a larger retarding drop the fragment is turned back, while an intact ion still passes as long as $D<V_1$.

## Comparison of the estimate and the solution

The estimate differs from the solution only in the mass ratio: $11/49=0.22449$ in place of $0.22464$. An error $\delta f$ changes the two energies by

$$
\delta E_{\text{frag}}=V_1\,\delta f,\qquad
\delta E_{\text{int}}=(V_1+V_2)\,\delta f .
$$

With $\delta f=-0.00015$ these are about $-3$ eV and $-8$ eV, which are the differences found: 34 490 against 34 493 eV, and 11 224 against 11 232 eV. The fragment energy is the less sensitive of the two because $V_2$ enters it without a mass factor. Relative to the exact solution, both errors are below one part in a thousand.

## The place of the break-up

**Before the magnet.** In a magnetic field $B$ perpendicular to the motion, a unit charge feels the force $vB$. Setting this equal to $mv^2/r$ gives the bending radius $r=mv/B$. A B$^+$ ion formed between the extraction gap and the magnet has the speed of BF$_2^+$ but only the fraction $f$ of its mass, so its radius is smaller by the factor $f$. If the field bends BF$_2^+$ on a radius of 30 cm, the fragment turns on

$$
0.22464\times30\ \text{cm}=6.7\ \text{cm}
$$

and leaves the selected path. A B$^+$ ion formed inside the extraction gap is faster, but its energy cannot exceed $V_1$. Since $mv=\sqrt{2mE}$, its radius is at most $\sqrt f\times30\ \text{cm}=14.2$ cm, and it is rejected too. A B$^+$ ion formed inside the magnet also bends away from the selected path, and can pass the exit slit only if it forms close to the end of the magnet. This is why break-up after the magnet is the case that matters here.

**Inside the second gap.** Suppose the molecule has already passed a drop $U$ of the second gap, with $0\le U\le V_2$. Boron then has $f(V_1+U)$, and as B$^+$ it gains the remaining $V_2-U$:

$$
E(U)=f(V_1+U)+V_2-U=E_{\text{frag}}-(1-f)U .
$$

Break-up at half the drop, $U=15\,000$ V, gives 22 863 eV. As $U$ runs from 0 to $V_2$, the energy falls continuously from $E_{\text{frag}}$ to $E_{\text{int}}$. Gentle break-up anywhere in the drift thus gives B$^+$ ions of the same energy, 34.5 keV, while break-up in the gap gives energies spread over the range from there down to 11.2 keV.

## Other owners of the charge

If boron leaves the drift as a neutral atom, the second gap does no work on it. It keeps 4493 eV, less than intended.

If the charge stays on a BF$^+$ fragment of mass $m_{\text{BF}}=30.0072$ u, that fragment enters the gap with $m_{\text{BF}}v_1^2/2$ and gains $V_2$. Boron's share on arrival is

$$
\frac{m}{m_{\text{BF}}}\left(\frac{m_{\text{BF}}v_1^2}{2}+V_2\right)
=fV_1+\frac{m}{m_{\text{BF}}}V_2=15\,499\ \text{eV}.
$$

Among these cases B$^+$ is the most energetic, because it shares the second gain with no other atom.

## When the break-up is not gentle

**Energy release.** Let the break-up release a kinetic energy $\varepsilon$ in the frame moving with the molecule. If boron has momentum $p$ there, the fluorine atoms together have momentum $-p$. For that total momentum their kinetic energy is least when they move together, and is then $p^2/2(M-m)$. Hence

$$
\varepsilon\ \ge\ \frac{p^2}{2m}+\frac{p^2}{2(M-m)}
=\frac{p^2}{2m}\,\frac{M}{M-m},
$$

and boron's energy in the moving frame, $\varepsilon_B=p^2/2m$, is at most $(1-f)\varepsilon$.

In the laboratory the boron velocity is $\mathbf v_1+\mathbf u$, with $mu^2/2=\varepsilon_B$ and an angle $\theta$ between the two vectors. Expanding the square gives

$$
\frac{m|\mathbf v_1+\mathbf u|^2}{2}
=fV_1+\varepsilon_B+2\sqrt{fV_1\,\varepsilon_B}\,\cos\theta .
$$

The last term is $mv_1u\cos\theta$, rewritten with the two energies. The extremes occur at $\varepsilon_B=(1-f)\varepsilon$ and $\cos\theta=\pm1$. For a rough value $\varepsilon=1$ eV the swing is

$$
2\sqrt{4493\times0.77536\times1}\ \text{eV}=118\ \text{eV}.
$$

The second gap adds $V_2$ as before, so the fragment arrives between 34 376 and 34 612 eV. A release of 1 eV matters this much because the small velocity $u$ is multiplied by the large velocity $v_1$. The swing grows as $\sqrt{\varepsilon}$: for 4 eV it is 236 eV.

**Collision loss.** If a gas molecule causes the break-up, the internal energy $Q$ needed for it comes from the beam. In a forward collision with $Q\ll V_1$ the recoil energy of the gas molecule is of second order in $Q$ and can be dropped. The BF$_2$ system then keeps $V_1-Q$, and boron loses $fQ$. A rough $Q=15$ eV costs boron 3.4 eV, much less than the swing found above. This holds for a molecule that is not deflected. A deflection by a small angle $\alpha$ gives a gas molecule of mass $m_g$ the transverse momentum $Mv_1\alpha$ and thus a further recoil energy of about $V_1(M/m_g)\alpha^2$, of which boron loses the share $f$. At $1^\circ$ this extra loss is about 2 eV on N$_2$ but more than 30 eV on H$_2$.

## The real machine

The example has the layout of an implanter that accelerates the beam after mass analysis, with rough typical values. For a residual gas at $10^{-6}$ Torr and 300 K, the density $n=P/kT$ is $3.22\times10^{10}$ cm$^{-3}$. Take a break-up cross section $\sigma=10$ Å$^2$, a rough assumption, and a drift length $L=100$ cm. In a path $dx$ the fraction $n\sigma\,dx$ of the remaining molecules breaks up, so the total broken fraction is

$$
1-e^{-n\sigma L}=0.32\ \text{percent}.
$$

For these inputs this is an upper limit on the B$^+$ fraction made by gas collisions in the drift, since it counts every kind of break-up. While $n\sigma L\ll1$ the fraction is proportional to the pressure, so gas given off by the target during implantation raises the fraction when that gas reaches the drift. The calculated fraction covers the drift only. Gas in the second gap can also break up molecules, and the energy of a B$^+$ fragment formed there can lie anywhere between 34.5 and 11.2 keV.

A measurement of charge does not reveal a B$^+$ fragment. The fragment delivers one boron atom and one charge, as does one BF$_2^+$ ion, so its boron is counted correctly although its energy is wrong. Boron that arrives in a neutral atom or molecule carries no charge of its own. If a break-up has passed the charge to F$^+$, the count is still right when that ion reaches the target. The boron is missed when the F$^+$ ion is lost, or when the ion was neutralised by capturing an electron from the gas. A transverse electric field $F$ after the second gap can tell B$^+$ from BF$_2^+$. The condition $mv^2/r=F$ gives a radius $r=2E/F$, where $E$ is the energy of the whole ion: 34 493 eV for the fragment and 50 000 eV for BF$_2^+$. The separation works if the two paths lie far enough apart at the exit for the aperture to pass only one of them.
